Question

How do you derive the transition probability for a sech pulse with a tanh frequency sweep (Demkov–Kunike model)?

A two-level system is driven with Rabi frequency Ω₀ sech(t/T) and detuning Δ₀ + B tanh(t/T). It starts in one state at t = −∞, and I want the probability of finding it in the other at t = +∞. I am trying to reduce the problem to the hypergeometric equation, and I get stuck in three places. The amplitudes keep oscillating at infinity, so how do I impose the initial condition? How do gamma functions of complex argument turn into cos and cosh? And what happens when B exceeds Ω₀ and √(Ω₀² − B²) becomes imaginary?

I would also like to see how the Allen–Eberly–Hioe formula for Δ₀ = 0 comes out, with some numbers for hyperbolic-secant inversion of protons in liquid water.

Answer

With the conventions fixed below, the transition probability is

P = [cosh(πBT) − cos(πT√(Ω₀² − B²))] / [cosh(πΔ₀T) + cosh(πBT)].   (1)

It holds for all Ω₀ > 0 and T > 0 and all real B and Δ₀. Your three points are settled in sections 2, 5 and 6.

1. Premises and conventions

The system is a spin ½ with magnetic moment γS, where γ > 0 and S = ħσ/2, with the Pauli matrices σ₁, σ₂, σ₃. It obeys the Schrödinger equation, with no relaxation and no coupling to other spins. State 1 is spin up along axis 3, and state 2 is spin down.

The magnetic field is classical. It has a static part along axis 3 and a circularly polarized part in the perpendicular plane, such that γ times the field is the vector (−Ω cos φ, Ω sin φ, ω_L). Here ω_L is the Larmor frequency, and Ω(t) and φ(t) set the amplitude and phase of the drive. The symbols ω, Ω, Δ and B denote angular frequencies; B is the half-range of the frequency sweep.

The pulse extends over all times and has the form

Ω(t) = Ω₀ sech(t/T),
φ(t) = ω_c t − BT ln cosh(t/T),   (2)

where ω_c is the carrier frequency at the centre of the sweep. The spin is in state 1 at t = −∞, and P is the population of state 2 at t = +∞.

The Hamiltonian is minus the scalar product of moment and field,

H = (ħ/2)(Ω cos φ σ₁ − Ω sin φ σ₂ − ω_L σ₃),

so the laboratory amplitudes obey

i dψ₁/dt = −(ω_L/2) ψ₁ + (Ω/2) exp(iφ) ψ₂,
i dψ₂/dt = (Ω/2) exp(−iφ) ψ₁ + (ω_L/2) ψ₂.

Go to the frame that turns with the drive by writing ψ₁ = C₁ exp(iφ/2) and ψ₂ = C₂ exp(−iφ/2). The phase factors in the couplings cancel, and differentiating the exponentials adds ±(dφ/dt)/2 to the diagonal terms:

i dC₁/dt = −(Δ/2) C₁ + (Ω/2) C₂,
i dC₂/dt = (Ω/2) C₁ + (Δ/2) C₂.   (3)

The detuning is

Δ(t) = ω_L − dφ/dt = Δ₀ + B tanh(t/T), with Δ₀ = ω_L − ω_c.

No term has been dropped, and the populations are the same in both frames. Equation (3) fixes the factors of 2: the off-diagonal element of the Hamiltonian is ħΩ/2, and the diagonal elements differ by ħΔ. The derivation from here on applies to any two-level system that obeys (3).

2. Removing the oscillating phases

Introduce the dimensionless quantities

τ = t/T,   α = Ω₀T/2,   β = BT/2,   δ = Δ₀T/2,

and let a prime denote d/dτ. Equation (3) becomes

i C₁′ = −(δ + β tanh τ) C₁ + α sech τ C₂,
i C₂′ = α sech τ C₁ + (δ + β tanh τ) C₂.   (4)

The diagonal terms cause the oscillation at infinity. To remove them, define

θ(τ) = δτ + β ln cosh τ, so that θ′ = δ + β tanh τ,

and set C₁ = u exp(iθ) and C₂ = v exp(−iθ). The derivatives of the exponentials cancel the diagonal terms and leave

i u′ = α sech τ exp(−2iθ) v,
i v′ = α sech τ exp(2iθ) u.   (5)

Since θ is real, |u|² and |v|² are still the two populations. Three facts follow from (5).

First, the coefficient matrix is Hermitian, so |u|² + |v|² is constant for every solution. For the physical solution we normalize it to 1.

Second, |u′| and |v′| are then at most α sech τ, which is integrable over the whole real line. Hence u and v have limits as τ → ±∞, even where C₁ and C₂ have none. With a choice of the overall phase, the initial condition reads

u(−∞) = 1,   v(−∞) = 0.

Third, this condition determines the solution uniquely. The difference of two solutions that satisfy it is again a solution of (5). Its norm is constant and tends to zero at −∞, so it vanishes at all times. It is therefore enough to exhibit one solution with the right limits.

3. Reduction to the hypergeometric equation

Differentiate the first equation of (5). The logarithmic derivative of sech τ exp(−2iθ) is −tanh τ − 2iθ′, and v′ is given by the second equation. Thus

u″ = −(tanh τ + 2iθ′) u′ − α² sech²τ u,

or, with θ′ written out,

u″ + [2iδ + (1 + 2iβ) tanh τ] u′ + α² sech²τ u = 0.   (6)

The coefficients are polynomials in tanh τ, because sech²τ = 1 − tanh²τ. Take as the new variable

z = (1 + tanh τ)/2,

which rises monotonically from 0 to 1 as τ runs from −∞ to +∞. Then

tanh τ = 2z − 1,   sech²τ = 4z(1 − z),   z′ = 2z(1 − z).

With a subscript z for d/dz, the chain rule gives

u′ = 2z(1 − z) u_z,
u″ = 4z(1 − z) [z(1 − z) u_zz + (1 − 2z) u_z].

Insert these in (6) and divide by 4z(1 − z). The coefficient of u_z is

(1 − 2z) + iδ + (½ + iβ)(2z − 1) = ½ + i(δ − β) − (1 − 2iβ) z,

and the equation becomes

z(1 − z) u_zz + [½ + i(δ − β) − (1 − 2iβ) z] u_z + α² u = 0.   (7)

Gauss's hypergeometric equation is

z(1 − z) u_zz + [c − (a + b + 1) z] u_z − ab u = 0.

Comparison fixes c and gives a + b = −2iβ and ab = −α². So a and b are the roots of x² + 2iβx − α² = 0, and

a = λ − iβ,   b = −λ − iβ,   c = ½ + i(δ − β),
λ = √(α² − β²).   (8)

The number λ is real for Ω₀ ≥ |B| and purely imaginary for Ω₀ < |B|. Changing its sign interchanges a and b and leaves the equation unchanged, so either root may be taken.

4. Choosing the solution

The solution of (7) that is regular at z = 0 is the hypergeometric function

F(a, b; c; z) = 1 + (ab/c) z + [a(a + 1) b(b + 1)/(c(c + 1))] z²/2! + …

The series is defined because Re c = ½, so that c is neither zero nor a negative integer. It converges for |z| < 1, which covers all finite times.

For any solution u of (7), the first equation of (5) supplies the partner v, and (6) then guarantees that the second equation of (5) holds. Using sech τ = 2√(z(1 − z)), we find

v = (i/α) exp(2iθ) √(z(1 − z)) u_z.   (9)

Differentiating the series term by term gives dF/dz = (ab/c) F(a + 1, b + 1; c + 1; z). With ab = −α², the pair is

u = F(a, b; c; z),
v = −(iα/c) exp(2iθ) √(z(1 − z)) F(a + 1, b + 1; c + 1; z).   (10)

As z → 0, both hypergeometric functions tend to 1 and exp(2iθ) keeps unit modulus. Hence u → 1 and v → 0, and by uniqueness (10) is the physical solution.

The second solution of (7) behaves as z^(1 − c) near z = 0. Its modulus vanishes as √z, so the condition u → 1 would not by itself exclude it. But its derivative has modulus |1 − c|/√z, and (9) then gives |v| → |1 − c|/α, which is not zero. That solution describes a spin starting in state 2, and the condition v → 0 removes it.

5. The limit t → +∞

Gauss's summation theorem states that, if Re(c − a − b) > 0 and c is neither zero nor a negative integer, the limit of F as z → 1 from below is

F(a, b; c; 1) = Γ(c) Γ(c − a − b) / [Γ(c − a) Γ(c − b)].

Here c − a − b = ½ + i(δ + β) has real part ½, so the theorem applies:

u(+∞) = Γ(½ + i(δ − β)) Γ(½ + i(δ + β)) / [Γ(½ − λ + iδ) Γ(½ + λ + iδ)].   (11)

To take the squared modulus we need two properties of the gamma function. The complex conjugate of Γ(w) is Γ(w*), and Euler's reflection formula can be written

Γ(½ + w) Γ(½ − w) = π/cos(πw).   (12)

For w = iy with y real, these give |Γ(½ + iy)|² = π/cosh(πy). Call the numerator of (11) N. The identity 2 cosh x cosh y = cosh(x + y) + cosh(x − y) yields

|N|² = π² / [cosh(π(δ − β)) cosh(π(δ + β))]
     = 2π² / [cosh(2πδ) + cosh(2πβ)].   (13)

Call the denominator D. If λ is real, then λ* = λ. If λ is imaginary, then λ* = −λ, which interchanges the two factors of D. In both cases

D* = Γ(½ − λ − iδ) Γ(½ + λ − iδ).

In the product DD*, pair Γ(½ + λ + iδ) with Γ(½ − λ − iδ), and pair Γ(½ + λ − iδ) with Γ(½ − λ + iδ). Each pair has the form (12), with w = λ + iδ and w = λ − iδ respectively. Using 2 cos x cos y = cos(x + y) + cos(x − y) and cos(iy) = cosh y, we get

1/|D|² = cos(π(λ + iδ)) cos(π(λ − iδ)) / π²
       = [cos(2πλ) + cosh(2πδ)] / (2π²).   (14)

Because 1/Γ is an entire function, this also holds where a factor of D has a pole; both sides are then zero.

The product of (13) and (14) is the probability of remaining in state 1:

|u(+∞)|² = [cosh(2πδ) + cos(2πλ)] / [cosh(2πδ) + cosh(2πβ)].   (15)

Conservation of the norm gives P = 1 − |u(+∞)|², so

P = [cosh(2πβ) − cos(2πλ)] / [cosh(2πδ) + cosh(2πβ)].

Finally, 2πβ = πBT, 2πδ = πΔ₀T and 2πλ = πT√(Ω₀² − B²). This is the Demkov–Kunike formula (1).

The same result follows from v without using the norm. Euler's transformation gives

F(a + 1, b + 1; c + 1; z) = (1 − z)^(c − a − b − 1) F(c − a, c − b; c + 1; z).

The power of 1 − z has modulus 1/√(1 − z) and cancels the factor √(1 − z) in (10). Gauss's theorem applies to the remaining function, since 1 + a + b − c = ½ − i(δ + β) has a positive real part. With Γ(c + 1) = cΓ(c), it gives

|v(+∞)|² = α² |N|² / |Γ(1 + a) Γ(1 + b)|².

For real or imaginary λ, the conjugates of a and b are −a and −b in some order. The reflection formula in the form Γ(1 + w) Γ(1 − w) = πw/sin(πw) therefore turns the denominator into π²ab/[sin(πa) sin(πb)]. With ab = −α² and (13),

|v(+∞)|² = −2 sin(πa) sin(πb) / [cosh(2πδ) + cosh(2πβ)].

The numerator equals cos(π(a + b)) − cos(π(a − b)) = cosh(2πβ) − cos(2πλ), in agreement with (1).

6. The case |B| > Ω₀

Section 5 covered imaginary λ as well as real λ. For |B| > Ω₀ the cosine of an imaginary argument is a hyperbolic cosine:

P = [cosh(πBT) − cosh(πT√(B² − Ω₀²))] / [cosh(πΔ₀T) + cosh(πBT)].   (16)

The two forms join at Ω₀ = |B|, where the subtracted term equals 1. As Ω₀ rises from 0 to |B|, this term falls monotonically from cosh(πBT) to 1, so P rises monotonically from zero. For larger Ω₀ the term oscillates between −1 and 1.

In both regimes the numerator lies between 0 and cosh(πBT) + 1, and the denominator is at least cosh(πBT) + 1. Hence 0 ≤ P ≤ 1. The formula is also even in B and in Δ₀, so reversing the sweep or the offset leaves P unchanged.

7. Special cases and consequences

Centred sweep. Put Δ₀ = 0 in (15). The identities 1 + cos x = 2cos²(x/2) and 1 + cosh x = 2cosh²(x/2) give the Allen–Eberly–Hioe formula

P = 1 − cos²(πT√(Ω₀² − B²)/2) / cosh²(πBT/2).   (17)

The inversion is complete when T√(Ω₀² − B²) is an odd integer. For every Ω₀ ≥ |B| the squared cosine is at most 1, so

1 − P ≤ sech²(πBT/2).   (18)

Once the amplitude reaches the threshold Ω₀ = |B|, the population left behind is thus bounded by a number that depends on the product BT and not on the amplitude.

No sweep. For B = 0, the identity 1 − cos x = 2sin²(x/2) turns (1) into the Rosen–Zener formula

P = sin²(πΩ₀T/2) / cosh²(πΔ₀T/2).   (19)

If Δ₀ = 0 as well, (3) is solved directly by C₁ = cos(A/2) and C₂ = −i sin(A/2), where A(t) is the integral of Ω up to time t. The total area is πΩ₀T, which reproduces (19).

Offset profile. Write K = cosh(πBT). The amplitude Ω₀ is absent from the denominator of (1), and the offset Δ₀ is absent from the numerator. Therefore

P(Δ₀) = P(0) (1 + K) / [cosh(πΔ₀T) + K].

The amplitude sets the height of the profile and has no effect on its shape. Solving for the offset at which P has fallen to a fraction r of a nonzero central value, with 0 < r < 1, gives

|Δ₀| = arccosh[(1 + K)/r − K] / (πT).   (20)

Slow passage. Let T → ∞ with Ω₀, Δ₀ and B ≠ 0 fixed. The subtracted term in (1) is either bounded or, by (16), grows with a smaller exponent than K. Divided by K it tends to zero, so P has the same limit as 1/[1 + cosh(πΔ₀T)/K]. This limit is 1 for |Δ₀| < |B|, ½ for |Δ₀| = |B|, and 0 for |Δ₀| > |B|. A slow pulse therefore inverts those spins whose detuning changes sign, which are those whose uncoupled levels ∓ħΔ/2 cross.

Landau–Zener limit. Put Δ₀ = 0 and B = κT with κ > 0, and let T → ∞ with κ and Ω₀ fixed. At any fixed time, Ω → Ω₀ and Δ → κt. Eventually B > Ω₀, and (17) becomes

1 − P = cosh²(πT√(B² − Ω₀²)/2) / cosh²(πBT/2).

Both arguments diverge, so this ratio has the same limit as exp[−πT(B − √(B² − Ω₀²))]. Since

T(B − √(B² − Ω₀²)) = TΩ₀² / (B + √(B² − Ω₀²)) → Ω₀²/(2κ),

we obtain the Landau–Zener formula, 1 − P → exp(−πΩ₀²/(2κ)).

8. A pulse of finite length

Suppose the drive is switched off for |t| > LT. Write (5) as iχ′ = Vχ, where χ = (u, v) and the Hermitian matrix V has norm α sech τ. The shortened pulse has a matrix V_L, equal to V for |τ| ≤ L and zero outside, and a solution χ_L with the same initial condition. The difference d = χ − χ_L obeys

i d′ = V_L d + (V − V_L) χ.

The first term conserves the norm of d. The second vanishes inside the window and changes the norm at a rate of at most α sech τ outside it. The integral of sech τ from L to ∞ is 2 arctan(exp(−L)), and there are two tails, so the final norm of d is at most

ε = 2Ω₀T arctan(exp(−L)).   (21)

By the triangle inequality, shortening the pulse changes each of √P and √(1 − P) by at most ε.

9. Numerical illustration: protons in liquid water

Model the protons as independent spins ½ that do not relax during the pulse. These are assumptions, and the numbers below belong to this model. The drive is specified by its Rabi frequency, so no value of γ is needed.

Before the pulse the ensemble is a mixture of states 1 and 2, with longitudinal magnetization M₀. The evolution matrix is unitary, so its rows and columns have unit norm, and the probability of going from 2 to 1 is also P. The population difference is then multiplied by 1 − 2P, and the final magnetization is M = M₀(1 − 2P).

Take T = 0.5 ms and a sweep half-range B/2π = 1 kHz. Then πBT = 9.870 and K = 9667. The table gives P for three peak Rabi frequencies Ω₀/2π. The first lies below the threshold Ω₀ = B and is evaluated with (16); the other two lie above it and are evaluated with (1).

Δ₀/2π (kHz)    P at 0.5 kHz    P at 1.25 kHz    P at 2 kHz
0              0.73340         0.99985          0.99992
0.5            0.72823         0.99281          0.99288
0.8            0.64401         0.87799          0.87805
1              0.36674         0.49998          0.50001
1.2            0.08946         0.12196          0.12197
1.5            0.00524         0.00714          0.00714

By (20), all three profiles fall to 9/10 of their central value at an offset of 0.777 kHz, to 1/2 at 1.000 kHz, and to 1/10 at 1.223 kHz.

At the centre of the band, the 1.25 kHz pulse leaves 1 − P = 1.49 × 10⁻⁴, so that M/M₀ = -0.99970. Cutting this pulse off at L = 10, for a total duration of 10.0 ms, gives ε = 3.57 × 10⁻⁴ by (21). The value of 1 − P for the shortened pulse then lies between 1.40 × 10⁻⁴ and 1.57 × 10⁻⁴.

Now raise the amplitude of the full pulse by a factor of 1.6, to 2 kHz. The result is 1 − P = 8.45 × 10⁻⁵, and by (18) no amplitude from 1 kHz upward leaves more than 2.07 × 10⁻⁴. For an unswept resonant sech pulse set to complete inversion, Ω₀T = 1, the same relative increase lowers P from 1 to 0.345 according to (19). The model protons then end with M/M₀ = 0.309 after the unswept pulse and with M/M₀ = -0.99983 after the swept one.